# Hopping through chains of $N$ traps in a thick barrier

A barrier of thickness $d$ and area $A$ contains randomly placed localised states. An electron crosses it by visiting $N$ of them in turn. The goal is the temperature and voltage dependence of the conductance $G_N$ carried by such chains.

## 1. Premises and conventions

1. The sites are uncorrelated, with constant density $g$ per volume and energy. Energies $E$ are measured from the Fermi level, and $u=E/kT$.
2. A site amplitude decays as $e^{-r/\alpha}$, so every tunnelling rate carries the factor $e^{-2r/\alpha}$.
3. Each site holds at most one electron. Spin and Coulomb interaction are left out, and occupations of neighbouring sites are treated as independent in linear response.
4. An electrode exchanges electrons with the nearest site of the chain elastically, at the rate $\Gamma_0e^{-2x/\alpha}$ for distance $x$. Level widths are small compared with $kT$.
5. Sites exchange electrons by emitting or absorbing one phonon of energy $\varepsilon=|E_i-E_j|$. The rate is $b\,\varepsilon\,e^{-2r/\alpha}$ times $n+1$ for emission or $n$ for absorption, with $n=1/(e^{\varepsilon/kT}-1)$ and constant $b$.
6. Electrons hop only between successive members of a chain. Different chains conduct independently in parallel, and $A$ is large enough for the sum over chains to equal its average.
7. The results are leading order for $d/\alpha\to\infty$ at fixed $N$, $T$, $\Gamma_0$ and $b$.

The elementary charge is $e>0$.

## 2. One chain is a series circuit

> **Stop and predict.** A small voltage $V$ is applied. Which property of a link plays the part of its resistance?

Give each site its own electrochemical potential $\mu_i$, defined by $f_i=1/(e^{(E_i-\mu_i)/kT}+1)$. The phonon rates satisfy $W_{ij}/W_{ji}=e^{(E_i-E_j)/kT}$. Hence

$$\frac{f_i(1-f_j)W_{ij}}{f_j(1-f_i)W_{ji}}=e^{(\mu_i-\mu_j)/kT}.$$

At equilibrium both flows equal a common value $\Gamma_{ij}$. To first order in the potential difference, the net flow is therefore

$$J=\Gamma_{ij}\,\frac{\mu_i-\mu_j}{kT}.$$

The elastic electrode links obey the same relation, with rate ratio 1 at equal energy. In the steady state $J$ is the same in all $N+1$ links, and the potential drops add up to $eV$. With current $eJ$,

$$G_{\rm chain}=\frac{e^2}{kT}\left[\sum_{k=0}^{N}\frac1{\Gamma_k}\right]^{-1}.$$

So the resistance of a link is $kT/(e^2\Gamma_k)$.

Now evaluate the equilibrium flows. For an electrode link, $f(1-f)=1/[4\cosh^2(u/2)]$. For a site-to-site link with $u_j>u_i$, the product $f_i(1-f_j)n$ simplifies when half-exponentials are taken out of each factor. Writing $\Gamma_k=c_ke^{-2r_k/\alpha}$, we obtain

$$c_{\rm electrode}=\frac{\Gamma_0}{4\cosh^2(u/2)},$$

$$c_{ij}=\frac{b\,kT\,|u_i-u_j|}{8\cosh(u_i/2)\cosh(u_j/2)\sinh(|u_i-u_j|/2)}.$$

Only the second expression has an explicit factor $T$ at fixed $u$.

## 3. Optimising the positions

First put all sites on one line across the barrier. The link lengths $\ell_k$ then satisfy $\sum_k\ell_k=d$.

> **Stop and predict.** The slowest link limits a series circuit. If one link has a smaller prefactor $c_k$, should it be longer or shorter than the others?

Define $t_k$ by

$$\frac{2\ell_k}{\alpha}=\frac{2d}{(N+1)\alpha}+\ln c_k-\frac1{N+1}\sum_j\ln c_j+t_k .$$

Summing over $k$ shows that $\sum_kt_k=0$. Substitution into the rate gives

$$\Gamma_k=\bar\Gamma e^{-t_k},\qquad \bar\Gamma=\Big(\prod_jc_j\Big)^{1/(N+1)}e^{-2d/[(N+1)\alpha]}.$$

The series combination is $\bar\Gamma/\sum_ke^{t_k}$. By the inequality of arithmetic and geometric means, $\sum_ke^{t_k}\ge N+1$, with equality when every $t_k=0$. The best chain therefore has equal rates in all links, and a link with smaller $c_k$ is shorter.

This also explains the exponential. The product of all link rates contains the full factor $e^{-2d/\alpha}$, and the optimal common rate is its $(N+1)$-th root.

Chains near the optimum contribute too, so integrate over the $N$ independent positions. The Jacobian is $(\alpha/2)^N$. For $d/\alpha\to\infty$ the limits on $t_k$ move to infinity, and

$$\int dx_1\cdots dx_N\Big[\sum_k\Gamma_k^{-1}\Big]^{-1}=\Big(\frac{\alpha}{2}\Big)^N K_N\bar\Gamma,$$

$$K_N=\int d^{N+1}t\;\delta\Big(\sum_kt_k\Big)\frac1{\sum_ke^{t_k}} .$$

To evaluate $K_N$, write $1/S=\int_0^\infty e^{-sS}ds$ and set $v_k=t_k+\ln s$. The constraint becomes $\sum_kv_k=(N+1)\ln s$. Since $ds=s\,d(\ln s)$, integrating over $\ln s$ removes the delta function and leaves $s/(N+1)$ with $s=e^{\sum_kv_k/(N+1)}$. The remaining integrals factorise:

$$K_N=\frac1{N+1}\left[\int_{-\infty}^{\infty}e^{v/(N+1)-e^v}dv\right]^{N+1}
=\frac{1}{N+1}\left[\Gamma_{\rm E}\Big(\frac1{N+1}\Big)\right]^{N+1},$$

where $\Gamma_{\rm E}$ is Euler's gamma function. For $N=1$ this is $\pi/2$.

## 4. Sideways displacements

> **Stop and predict.** Sites need not lie on one line. Does their sideways freedom change the power of $T$?

For a sideways displacement $\rho$ between neighbouring sites,

$$r=\sqrt{\ell^2+\rho^2}\simeq\ell+\frac{\rho^2}{2\ell}.$$

The factor $c_{ij}$ is thus multiplied by $e^{-\rho^2/(\alpha\ell)}$. To leading order, $\ell=d/(N+1)$ in this factor, because the other terms in the optimal length are of order $\alpha$. After the $(N+1)$-th root in $\bar\Gamma$, each displacement contributes

$$\int_0^\infty2\pi\rho\,e^{-\rho^2/(\alpha d)}d\rho=\pi\alpha d .$$

The relevant $\rho$ is of order $\sqrt{\alpha d}$, small compared with $\ell$ in the stated limit, which justifies the expansion. There are $N-1$ such displacements. The sideways position of the whole chain gives the factor $A$. Neither contribution depends on $T$.

## 5. Summing over energies

> **Stop and predict.** Count the powers of $T$ before reading on. One source is the number of usable sites, another is the resistance formula, and the third is hidden in $\bar\Gamma$.

Each energy integral gives $g\,dE=g\,kT\,du$. Collecting all factors,

$$\frac{G_N}{A}=\frac{e^2}{kT}(gkT)^N(\pi\alpha d)^{N-1}\Big(\frac{\alpha}{2}\Big)^NK_NM_N\left[\Gamma_0^2(bkT)^{N-1}\right]^{1/(N+1)}e^{-2d/[(N+1)\alpha]} .$$

The number $M_N$ is the integral over all $u_i$ of the $(N+1)$-th root of the dimensionless product

$$\frac{\prod_kc_k}{\Gamma_0^2(bkT)^{N-1}} .$$

It converges: $|\Delta|/\sinh(|\Delta|/2)\le2$ for each energy difference $\Delta=u_i-u_j$, and every $u_i$ retains a negative power of $\cosh(u_i/2)$. It contains no temperature.

The three sources give $T^N$, $T^{-1}$ and $T^{(N-1)/(N+1)}$. Their exponents add to

$$N-1+\frac{N-1}{N+1}=N-\frac2{N+1}.$$

Therefore

$$\boxed{G_N\propto T^{\,N-2/(N+1)}\exp\left[-\frac{2d}{(N+1)\alpha}\right]}$$

where the proportionality refers to the $T$ dependence and the leading exponential in $d$.

| $N$ | exponent of $T$ | exponential factor |
|---|---|---|
| 1 | 0 | $e^{-d/\alpha}$ |
| 2 | 4/3 | $e^{-2d/(3\alpha)}$ |
| 3 | 5/2 | $e^{-d/(2\alpha)}$ |

A longer chain gains in the exponential and pays with a higher power of $T$.

## 6. Large voltage

Take $eV\gg kT$ through the limit $T\to0$ at fixed $V$. Assume that $\alpha$, $g$, $\Gamma_0$ and $b$ are independent of $V$, and that $g$ is uniform in the site energies with the applied potential included.

> **Stop and predict.** No phonons can be absorbed now. Which chains still carry current, and what replaces $kT$?

Every hop between sites must go down in energy. The first site must lie below the Fermi level of the source electrode, and the last above that of the drain. All $N$ levels thus lie in order inside a window of width $eV$. Each link is one-way, with $W_k=c_ke^{-2r_k/\alpha}$, where $c_k=\Gamma_0$ at the electrodes and $c_k=b\varepsilon_k$ between sites.

The series formula of linear response is not needed here. Multiplying all rates by one factor multiplies the steady electron flow $j$ by that factor. The substitution of Section 3 then gives $j=\bar W\,j(e^{-t_0},\ldots,e^{-t_N})$, with

$$\bar W=\left[\Gamma_0^2\prod_{k=1}^{N-1}b\varepsilon_k\right]^{1/(N+1)}e^{-2d/[(N+1)\alpha]} .$$

The position integral is finite: $j$ cannot exceed any $W_k$, and

$$\min_k e^{-t_k}\le\frac{N+1}{\sum_ke^{t_k}} .$$

Its value is a constant times $\bar W$. The sideways integrals again give no voltage dependence.

Scaling all energies by $eV$ yields $(eV)^N$ from the levels and $(eV)^{(N-1)/(N+1)}$ from the phonon rates. Thus

$$I_N\propto V^{\,N+1-2/(N+1)},\qquad \frac{I_N}{V}\propto V^{\,N-2/(N+1)} .$$

For $N=2$ the energy integral can be written out. A level difference $\varepsilon$ leaves the upper level a range $eV-\varepsilon$, so

$$\int_0^{eV}\varepsilon^{1/3}(eV-\varepsilon)\,d\varepsilon=\frac{9}{28}(eV)^{7/3},$$

which gives $I_2/V\propto V^{4/3}$. The conductance exponents are again 0, 4/3 and 5/2.

## 7. Numerical illustration: a thick AlO$_x$ model barrier

Consider linear response between 2 and 100 K. All material parameters here are assumed for a model barrier: $d=$ 16 nm, $\alpha=$ 0.8 nm, $g=$ 10¹⁹ eV$^{-1}$ cm$^{-3}$, $\Gamma_0=$ 10¹³ s$^{-1}$ and $b=$ 10¹² s$^{-1}$ meV$^{-1}$.

The integrals give $M_1=1$, $M_2=$ 8.31 and $M_3=$ 98.0. For $N=2$, the convolution of the two inverse cosines hyperbolic reduces the double integral to

$$M_2=2^{-1/3}\int_0^\infty\left[\frac{s}{\sinh(s/2)}\right]^{4/3}ds .$$

First check the geometry. For levels near the Fermi level, $c_{\rm electrode}\to\Gamma_0/4$ and $c_{ij}\to bkT/4$. The optimal site-to-site link is then

$$\ell_{\rm in}=\frac{d-\alpha\ln[\Gamma_0/(bkT)]}{N+1} .$$

At 2 K and $N=3$ it is 3.19 nm, a positive length as required.

> **Stop and predict.** Which of the three chain lengths gives the largest conductance at the lowest temperature, and which at the highest?

The leading-order formula gives these conductances per area, in S cm$^{-2}$:

| $T$ (K) | $G_1/A$ | $G_2/A$ | $G_3/A$ |
|---|---|---|---|
| 2 | 0.00207 | 3.96 × 10⁻⁴ | 1.24 × 10⁻⁵ |
| 20 | 0.00207 | 0.00853 | 0.00393 |
| 100 | 0.00207 | 0.0729 | 0.220 |

Among these three contributions, the largest comes from $N=1$ in the first row, $N=2$ in the second and $N=3$ in the third.

The crossing temperatures follow from the differences of the exponents, 4/3 and 7/6:

$$T_{12}=T\left[\frac{G_1}{G_2(T)}\right]^{3/4},\qquad T_{23}=T\left[\frac{G_2(T)}{G_3(T)}\right]^{6/7}.$$

In this model $T_{12}=$ 6.93 K and $T_{23}=$ 38.8 K. As the barrier warms, the largest of the three contributions therefore changes from a temperature-independent one to one growing as $T^{4/3}$, and then to one growing as $T^{5/2}$.